# Margin comments on the Frumkin isotherm in copper underpotential deposition

**The result under comment.** Copper adatoms occupy equivalent sites on Au(111) with coverage $\theta$ between 0 and 1. The model isotherm is

$$\frac{\theta}{1-\theta}\,e^{g\theta}=e^{-\beta(E-E_0)},\qquad \beta=\frac{nF}{RT}.$$

Here $n$ electrons pass per adatom, and $g<0$ means attraction. $E_0$ is the potential of half coverage when $g=0$. Potentials refer to a copper electrode in the same solution at the same temperature. The claims are a reversible peak of height $j_p=q\beta v/(4+g)$ for $g>-4$, and a first-order step at $E_M=E_0-g/(2\beta)$ for $g<-4$.

**Beside "the peak is at half coverage".** Take the logarithm of the isotherm and differentiate:

$$\frac{d\theta}{dE}=-\frac{\beta u}{1+gu},\qquad u=\theta(1-\theta)\le\tfrac14 .$$

For $g>-4$ the denominator is positive. Since $u/(1+gu)$ has the derivative $1/(1+gu)^2>0$ in $u$, it is largest where $u$ is largest, at $\theta=\tfrac12$.

Let the potential fall at the rate $v$, slowly enough for equilibrium, and count deposition current as positive. If $q$ is the charge per area that takes $\theta$ from 0 to 1, then $j=q\,d\theta/dt$, which gives the stated $j_p$. Setting $\theta=\tfrac12$ in the isotherm puts the peak at $E_0-g/(2\beta)$.

**Beside "the peak diverges".** The height diverges at $g=-4$, but the charge does not. With $\delta=\theta-\tfrac12$, the isotherm at $g=-4$ begins as

$$\tfrac{16}{3}\,\delta^3=-\beta(E-E_M).$$

The current therefore grows as $|E-E_M|^{-2/3}$, which is integrable.

**Beside "the Maxwell step".** The isotherm is the stationarity condition of the free energy per mole of sites, divided by $RT$:

$$\varphi=\theta\ln\theta+(1-\theta)\ln(1-\theta)+\tfrac{g}{2}\theta^2+\beta(E-E_0)\theta .$$

At $E_M$ the last two terms combine to $-\tfrac g2\theta(1-\theta)$, so $\varphi$ is unchanged when $\theta$ and $1-\theta$ are exchanged. For $g<-4$ its curvature at $\theta=\tfrac12$, which is $4+g$, is negative. Two minima of equal depth then lie at $\theta=(1\pm m)/2$, where $m>0$ solves $m=\tanh(-gm/4)$. The equilibrium step carries the charge $mq$, not $q$.

**Beside "spinodals".** The curvature $1/u+g$ vanishes at

$$\theta_\pm=\frac{1\pm s}{2},\qquad s=\sqrt{1+4/g}.$$

Assume that the layer follows each metastable branch to its end. Deposition then jumps at $\theta_-$, at the potential $E_c$, and dissolution jumps at $\theta_+$, at the higher potential $E_a$. Insert both coverages into the isotherm, then subtract and add:

$$\beta(E_a-E_c)=4\left[\frac{s}{1-s^2}-\operatorname{artanh}s\right],\qquad \frac{E_a+E_c}{2}=E_M .$$

The loop width fixes $g=-4/(1-s^2)$, and its midpoint fixes the Maxwell potential.

## The inverse problem

The following readings were made for this exercise and rounded as data are. They describe one model copper layer on Au(111) at two temperatures, with double-layer charging already subtracted. Temperatures and sweep rate are taken as free of error; the other errors are independent standard errors.

| Reading | Value | Error |
|---|---|---|
| warm temperature $T_1$ | 348 K | – |
| sweep rate $v$ | 0.5 mV/s | – |
| warm peak charge $q$ | 4.38 C/m² | 0.06 C/m² |
| warm peak current $j_p$ | 0.702 A/m² | 0.01 A/m² |
| cold temperature $T_2$ | 278 K | – |
| cold deposition jump $E_c$ | 227.19 mV | 0.03 mV |
| cold dissolution jump $E_a$ | 229.66 mV | 0.03 mV |

Assume $n=$ 2 and an interaction energy $W=gRT$ that does not depend on temperature; $E_0$ may depend on it. Find $g$ at both temperatures, the critical temperature $T_c$, $W$, and $E_0$ at $T_2$.

**What constant $W$ adds.** The critical condition $g=-4$ gives $W=-4RT_c$, hence $g=-4T_c/T$. Each temperature now yields its own estimate of $T_c$, and their agreement tests the assumption.

**Warm side.** The peak height gives

$$4+g_1=\frac{q\beta_1v}{j_p},\qquad T_{c,1}=T_1-\frac{nFqv}{4Rj_p}.$$

The readings give $4+g_1=$ 0.208, so $g_1=$ -3.792 and $T_{c,1}=$ 329.90 K. A common scale error in the electrode area would cancel in $q/j_p$.

**Cold side.** The loop width is 2.47 mV, or 0.206 in units of $1/\beta_2$. The bracket equation has one root, because its right side has the derivative $8s^2/(1-s^2)^2>0$. The root is $s=$ 0.398. Hence $g_2=$ -4.752, and $T_{c,2}=T_2/(1-s^2)=$ 330.26 K.

The midpoint then gives

$$E_0=\frac{E_a+E_c}{2}+\frac{g_2}{2\beta_2},$$

which is 199.97 mV. With this $g_2$, the equilibrium step would join the coverages 0.178 and 0.822.

## How the errors carry through

**Warm side.** To first order, the relative errors of $q$ and $j_p$ act on the distance from the critical point:

$$\sigma_{c,1}=(T_1-T_{c,1})\sqrt{\left(\frac{\sigma_q}{q}\right)^2+\left(\frac{\sigma_j}{j_p}\right)^2}.$$

This is 0.36 K. At fixed relative errors, it shrinks in proportion as $T_1$ approaches $T_c$.

**Cold side.** Let $Y(g)=\beta(E_a-E_c)$. The isotherm's logarithm is stationary in $\theta$ at both spinodals, so their motion with $g$ contributes nothing to first order. What remains is

$$\frac{dY}{dg}=\theta_--\theta_+=-s .$$

The difference of two potentials, each with error $\sigma_E$, has the error $\sqrt2\,\sigma_E$. Therefore

$$\sigma_{g,2}=\frac{\sqrt2\,\beta_2\sigma_E}{s},\qquad \sigma_{c,2}=\frac{T_2\,\sigma_{g,2}}{4}=\frac{\sqrt2\,nF\sigma_E}{4Rs}.$$

The second is 0.62 K. At fixed $\sigma_E$, this first-order error grows as $1/s$ when $T_2$ approaches $T_c$, opposite to the warm side.

**The standard potential.** The same derivative gives

$$\frac{\partial E_0}{\partial E_a}=\frac12-\frac1{2s},\qquad \frac{\partial E_0}{\partial E_c}=\frac12+\frac1{2s},$$

$$\sigma_{E_0}=\frac{\sigma_E}{\sqrt2}\sqrt{1+\frac1{s^2}}.$$

The result is 0.06 mV. It exceeds $\sigma_E$, because the uncertain interaction shift is removed from the midpoint.

**Joining the two sides.** The estimates of $T_c$ differ by 0.36 K, less than their combined error of 0.71 K. The data thus do not contradict one constant $W$. Weighting each estimate by its inverse variance minimises the sum of squared, error-scaled deviations:

- $T_c=$ 329.99 K, with error 0.31 K
- $W=-4RT_c=$ -10.97 kJ/mol, with error 0.01 kJ/mol

On a triangular lattice of sites, assumed here with interactions between nearest neighbours, each site has six neighbours. The mean-field energy per site is $3w\theta^2$ for a pair energy $w$. Comparison with $W\theta^2/(2N_A)$ gives $w=W/(6N_A)=$ −19.0 meV. The negative sign means attraction, and the inferred $T_c$ lies between the two measuring temperatures: the model has a finite peak at $T_1$ and a first-order step at $T_2$.